High-low frequency extraction of interface traps, and what a finite frequency leaves out

Student: The high-low method claims to find the interface trap density from two capacitance readings and the oxide capacitance. But the semiconductor has a capacitance of its own, which I don't know. How can I get away without modelling it?

Lecturer: By making it the same unknown in both readings, and subtracting. Let me fix the premises first. We have a metal gate, an oxide and an n-type semiconductor, biased in depletion. All capacitances are per unit area. The elementary charge q is positive, and the surface potential ψ is measured from the bulk, so a positive change of ψ lowers the electron energy at the surface. Small signals vary as exp(iωt).

The premises are these:
(a) Both readings are taken at the same dc gate bias and the same dc surface potential.
(b) Majority electrons follow the signal without delay, minority holes do not respond at either frequency, and there is no series resistance.
(c) The oxide has no leakage, and its fixed charge does not change.
(d) The traps exchange electrons with the conduction band alone.

Student: Then write down the circuit. I won't accept it just because it is drawn that way.

Lecturer: Charge neutrality gives it. Let δQ_s and δQ_it be the small changes of charge in the semiconductor and in the traps. The gate charge balances them:

δQ_g = −δQ_s − δQ_it = (C_s + C_it*) δψ.

Here C_s = −δQ_s/δψ is real and independent of frequency by premise (b), and C_it* = −δQ_it/δψ may be complex, because traps can lag. The gate voltage divides between oxide and semiconductor:

δV_g = δQ_g/C_ox + δψ.

Divide by δQ_g, and call the measured complex capacitance C_m* = δQ_g/δV_g:

1/C_m* = 1/C_ox + 1/(C_s + C_it*).   (1)

So C_ox is in series with C_s and the traps, which are in parallel with each other. The admittance is Y = iωC_m*. Writing Y = G + iωC gives C_m* = C − iG/ω, so the real part is the capacitance in the parallel convention.

Student: And the two readings?

Lecturer: Suppose first that the low frequency is so low that the traps stay in equilibrium with the electrons, and the high frequency so high that they do not respond at all. I'll show below that the equilibrium value of C_it* is q²D_it, where D_it is the number of traps per unit area and energy. Equation (1) then gives

(1/C_LF − 1/C_ox)⁻¹ = C_s + q²D_it,
(1/C_HF − 1/C_ox)⁻¹ = C_s.

Subtract:

q²D_it = (1/C_LF − 1/C_ox)⁻¹ − (1/C_HF − 1/C_ox)⁻¹.   (2)

No doping profile and no formula for C_s has entered. What has entered is that C_s is the same number in both lines, which is why premise (a) matters.

Student: You assumed that the traps do not respond at the high frequency. My meter has a highest setting. How do I know that it is high enough?

Lecturer: We need the response at any frequency, so let us derive it. Take traps at one energy E, with occupation probability f. Let n be the electron density at the surface and c_n the capture coefficient. Electrons are captured into empty traps and emitted from full ones:

df/dt = c_n n(1 − f) − e_n f.

At equilibrium f = f₀ and n = n₀, and the two rates balance, so

e_n = c_n n₀(1 − f₀)/f₀.

The trap energy is fixed relative to the band edge at the surface, so I take e_n as unchanged by the signal.

Student: Now perturb it?

Lecturer: Yes. Put f = f₀ + δf and n = n₀ + δn, and keep first-order terms:

iω δf = c_n(1 − f₀) δn − (c_n n₀ + e_n) δf.

The balance condition gives c_n n₀ + e_n = c_n n₀/f₀. Define τ = 1/(c_n n₀). Multiplying the equation by τf₀ and collecting δf yields

δf = f₀(1 − f₀)(δn/n₀)/(1 + iωτf₀).

The surface electrons are taken as nondegenerate and in equilibrium with the bulk. Boltzmann statistics then give δn/n₀ = q δψ/(kT), with T the temperature and k the Boltzmann constant.

Student: So each energy has its own response time, τf₀, rather than τ?

Lecturer: That is what the denominator says. A trap well above the Fermi level has small f₀ and responds quickly because it emits quickly. At the Fermi level f₀ = 1/2, and the response time is τ/2. We must therefore add up the energies before we speak of the frequency response.

Each captured electron changes the trap charge by −q, whether the trap is donor-like or acceptor-like. Hence

C_it* = (q²/kT) ∫ D_it f₀(1 − f₀)/(1 + iωτf₀) dE.

Now I add a premise:
(e) D_it and c_n are constant in energy, and the limits of the integral are extended to ±∞.

With any degeneracy factor absorbed into E, f₀ is the Fermi function, and df₀/dE = −f₀(1 − f₀)/(kT). As E runs from −∞ to +∞, f₀ runs from 1 to 0. Changing the variable from E to f₀ removes both kT and the weight f₀(1 − f₀):

C_it* = q²D_it ∫₀¹ df/(1 + iωτf) = q²D_it ln(1 + iωτ)/(iωτ).

Write x = ωτ. Since ln(1 + ix) = ½ ln(1 + x²) + i arctan x, division by ix gives

C_it* = q²D_it (A − iB),   (3)
A = arctan(x)/x,   B = ln(1 + x²)/(2x).

Student: Let me test that against what you promised. For x → 0, arctan(x)/x → 1 and B → 0, so C_it* → q²D_it. For x → ∞, the arctangent is bounded and the logarithm grows more slowly than x, so both A and B vanish.

Lecturer: Those are the two limits used in equation (2). From here on the low-frequency reading keeps its limit x → 0, while the high-frequency reading has a finite x.

Student: Then the rest is immediate. At high frequency the traps still contribute q²D_it A. The subtraction removes that part, so the method returns the fraction 1 − A. Are we finished?

Lecturer: That is the answer if you first remove C_ox from the complex reading. From equation (1),

(1/C_m* − 1/C_ox)⁻¹ = C_s + q²D_it A − i q²D_it B.

Take the real part, subtract it from the low-frequency value C_s + q²D_it, and divide by q²D_it:

Φ_c = 1 − arctan(x)/x.   (4)

The subscript says that the conductance was used in the correction. But equation (2) contains C_HF alone. Did you use G when you put your reading into it?

Student: No. I read the capacitance. Why should a conductance alter a formula for capacitances?

Lecturer: Because taking the real part and taking the reciprocal do not commute. Let us do the algebra. Write the semiconductor side as C_p − ig, with

C_p = C_s + q²D_it A,   g = q²D_it B,

and put S = C_ox + C_p. Equation (1) rearranges to

C_m* = C_ox − C_ox²/(S − ig).

Since 1/(S − ig) = (S + ig)/(S² + g²), the real part is

C_HF = C_ox − C_ox² S/(S² + g²).

Now form what equation (2) asks for:

(1/C_HF − 1/C_ox)⁻¹ = C_ox C_HF/(C_ox − C_HF) = C_ox²/(C_ox − C_HF) − C_ox.

The quotient C_ox²/(C_ox − C_HF) equals (S² + g²)/S = S + g²/S. Therefore

(1/C_HF − 1/C_ox)⁻¹ = C_p + g²/(C_ox + C_p).   (5)

Student: So the loss in the traps looks like extra capacitance, and I subtract too much.

Lecturer: Yes. Call the density returned by equation (2) D_app, and its ratio to the true density Φ = D_app/D_it. With

ρ = q²D_it/(C_ox + C_s),

subtracting (5) from C_s + q²D_it and dividing by q²D_it gives

Φ = 1 − A − ρB²/(1 + ρA).   (6)

For x > 0 the last term is a reduction, so Φ < Φ_c. As ρ → 0 at fixed x, the last term vanishes and the two results agree.

Student: You now subtract two positive things from 1. Could the method return a negative trap density?

Lecturer: Not under these premises. We had A − iB = ∫₀¹ df/(1 + ixf). The Cauchy–Schwarz inequality on the interval from 0 to 1 says that the squared modulus of an integral is at most the integral of the squared modulus:

A² + B² ≤ ∫₀¹ df/(1 + x²f²) = arctan(x)/x = A.

Also ρ/(1 + ρA) < 1/A, because ρA < 1 + ρA. So for x > 0

Φ > 1 − A − B²/A = (A − A² − B²)/A ≥ 0.

Together with Φ < 1 − A < 1 this proves that the method undercounts, but keeps the right sign.

Student: I would have expected fast traps to be the easy ones. They follow everything.

Lecturer: That is why the subtraction loses them: they follow in both readings. Take x small. The series arctan x = x − x³/3 + … and ln(1 + x²) = x² − … give

1 − A = x²/3 + …,   B² = x²/4 + ….

The conductance term is of the same order in x as the capacitance term, so it stays in the leading result:

Φ_c ≈ (ωτ)²/3,
Φ ≈ (ωτ)² [1/3 − r/4],   r = ρ/(1 + ρ) = q²D_it/(C_ox + C_s + q²D_it).   (7)

Since r lies between 0 and 1, the bracket lies between 1/12 and 1/3. Either way, at fixed r, halving τ at a fixed frequency divides the leading fraction by four.

Student: Give me numbers. Take germanium with a germanium dioxide gate oxide, at 200 K, and a meter at 10⁶ Hz.

Lecturer: I'll use a model capacitor of that kind. Its assumed parameters are a uniform density 10¹⁷ cm⁻³ of fully ionised donors, a downward potential drop of 0.1 V from bulk to surface, an oxide capacitance C_ox = 0.01 F/m², a trap density D_it = 5 × 10¹² cm⁻² eV⁻¹ and a capture coefficient c_n = 5 × 10⁻⁸ cm³/s. For germanium I take the static dielectric constant 16.2, a compiled value listed by the Ioffe Institute for 300 K, and assume that it also holds at the model's temperature.

Student: You are about to compute C_s. Didn't you say that we need no model of it?

Lecturer: The extraction needs none. I need one here to manufacture the two readings. With φ the potential drop and N the donor density, the depletion approximation gives a width W = √(2εφ/(qN)) and C_s = ε/W, where ε is the permittivity of the semiconductor. That makes W = 42.3 nm and C_s = 0.00339 F/m². The traps have q²D_it = 0.00801 F/m².

Next comes the time constant. The surface electron density is n₀ = N exp(−qφ/(kT)) = 3.02 × 10¹⁴ cm⁻³, so τ = 1/(c_n n₀) = 66.2 ns and x = ωτ = 0.416.

Student: Then equation (1) gives my readings.

Lecturer: It does. In the low-frequency limit C_LF = 0.005327 F/m². At the meter's frequency, equations (1) and (3) give C_HF = 0.005259 F/m². Put these into equation (2), with unrounded values:

D_app = 1.91 × 10¹¹ cm⁻² eV⁻¹.

The fraction returned is Φ = 3.83 percent, in agreement with equation (6). The leading form (7) gives 4.15 percent.

Student: And if I record the conductance too?

Lecturer: Then equation (4) applies, and the fraction is 5.23 percent. That removes the error of the reciprocal, but the traps still follow the signal.

Student: So I need a higher frequency. How high, if I want nine tenths of the traps with the conductance included?

Lecturer: Set arctan(x)/x = 1/10. The integral form A = ∫₀¹ df/(1 + x²f²) decreases as x grows, so there is one positive solution, x = 15.0. For this model that means a frequency of 3.62 × 10⁷ Hz. At your meter's frequency, the small difference between the two curves reports 1.91 × 10¹¹ cm⁻² eV⁻¹ for an interface that holds 5 × 10¹² cm⁻² eV⁻¹.